# Half the Solid Angle: Hopping Phase from Three Noncoplanar Spins

An electron that hops between magnetic atoms keeps its spin along the local moment if the exchange coupling favours that alignment and is much stronger than the hopping. A tempting shortcut keeps this effect in the size of the hopping alone, which is reduced when neighbouring moments are tilted. For three equivalent sites with reduced hopping $t'$, the levels would then be $-2t',t',t'$, with two states of opposite circulation degenerate. If the moments are noncoplanar this is wrong: the degeneracy is lifted, and the electron behaves as if a magnetic flux passed through the triangle. The shortcut also fails for coplanar moments at $120^\circ$, where the levels are $-t',-t',2t'$. What it loses is a phase, fixed by the solid angle that the moments span.

## The locked electron

Let three classical unit vectors $\mathbf n_1,\mathbf n_2,\mathbf n_3$ be held fixed at the corners of a triangle. One electron, with one orbital per site, has the Hamiltonian
$$H=-t\sum_{\langle ij\rangle}\left(c_j^\dagger c_i+\text{h.c.}\right)-J\sum_i c_i^\dagger(\mathbf n_i\cdot\boldsymbol\sigma)c_i,\qquad t,J>0, \tag{1}$$
where $c_i$ has two spin components. The bare hopping is real and conserves spin. Each site has a spin state $|i\rangle$ parallel to $\mathbf n_i$, at energy $-J$, and an antiparallel one at $+J$. For $J\gg t$ we keep the three parallel states. The amplitude for a hop from $j$ to $i$ becomes
$$h_{ij}=-t\langle i|j\rangle . \tag{2}$$

The phase of one such amplitude has no meaning by itself, because each $|i\rangle$ may be multiplied by an arbitrary phase factor. Around a closed loop these factors cancel: every state occurs once as a ket and once as a bra. Define
$$B=\langle1|2\rangle\langle2|3\rangle\langle3|1\rangle . \tag{3}$$
Matrix elements act from right to left, so an electron travelling $1\to2\to3\to1$ collects
$$h_{13}h_{32}h_{21}=(-t)^3\langle1|3\rangle\langle3|2\rangle\langle2|1\rangle=(-t)^3B^* . \tag{4}$$
The factor $(-t)^3$ is present without any magnetism. The hopping phase due to the spins is therefore $\arg B^*=-\arg B$ for this direction of travel, and $+\arg B$ for the reverse.

The claim to be proved is
$$\boxed{\arg B=\Omega/2}\,, \tag{5}$$
where $\Omega$ is the signed area of the triangle on the unit sphere with corners $\mathbf n_1,\mathbf n_2,\mathbf n_3$, its sides being the shorter great-circle arcs. It is positive when $\mathbf n_1\cdot(\mathbf n_2\times\mathbf n_3)>0$. No two spins may be antiparallel, since then an overlap vanishes and the phase is undefined.

## Two lemmas

**Overlaps along a great circle.** Take points $\mathbf a_0,\mathbf a_1,\dots,\mathbf a_N$ in order along an arc shorter than $\pi$. The closed product
$$\langle a_0|a_1\rangle\langle a_1|a_2\rangle\cdots\langle a_{N-1}|a_N\rangle\langle a_N|a_0\rangle \tag{6}$$
does not depend on the phases of the states. Nor does it change when all spins are rotated together, because the rotation acts on the states as one unitary matrix. Rotate the arc into the $xz$ plane, where a spin at angle $\alpha$ from $z$ has the real state $(\cos\frac{\alpha}{2},\sin\frac{\alpha}{2})$. Two such states have overlap $\cos(\Delta\alpha/2)$, which is positive for $|\Delta\alpha|<\pi$. Hence (6) is positive, and
$$\arg\langle a_0|a_N\rangle=\sum_{k=0}^{N-1}\arg\langle a_k|a_{k+1}\rangle\pmod{2\pi}. \tag{7}$$

**One small step.** Let $\theta,\varphi$ be polar angles and choose
$$|\mathbf n\rangle=\begin{pmatrix}\cos(\theta/2)\\ e^{i\varphi}\sin(\theta/2)\end{pmatrix}. \tag{8}$$
For neighbouring directions,
$$\langle\mathbf n|\mathbf n+d\mathbf n\rangle=\cos\tfrac\theta2\cos\tfrac{\theta+d\theta}2+e^{id\varphi}\sin\tfrac\theta2\sin\tfrac{\theta+d\theta}2 .$$
To first order the terms in $d\theta$ are $-\frac12\cos\frac\theta2\sin\frac\theta2\,d\theta$ and $+\frac12\sin\frac\theta2\cos\frac\theta2\,d\theta$, which cancel. What remains is
$$\langle\mathbf n|\mathbf n+d\mathbf n\rangle=1+i\sin^2\tfrac\theta2\,d\varphi+\dots, \tag{9}$$
so the step has phase $\sin^2(\theta/2)\,d\varphi$.

## From phase to area

Rotate all spins so that $\mathbf n_1$ is at the north pole. With (8), $|1\rangle=(1,0)$, and the overlaps $\langle1|2\rangle=\cos(\theta_2/2)$ and $\langle3|1\rangle=\cos(\theta_3/2)$ are positive. The whole phase of $B$ now sits on the side opposite the pole:
$$\arg B=\arg\langle2|3\rangle . \tag{10}$$

Divide the arc from $\mathbf n_2$ to $\mathbf n_3$ into $N$ small steps. By (7) their phases add. The terms omitted in (9) are of order $1/N^2$ per step, so their sum vanishes as $N\to\infty$. Thus
$$\arg B=\int_2^3\sin^2\tfrac\theta2\,d\varphi=\frac12\int_2^3(1-\cos\theta)\,d\varphi\pmod{2\pi}. \tag{11}$$
The integral is an area. A narrow sector of the sphere between the pole and the arc has area
$$d\varphi\int_0^\theta\sin\theta'\,d\theta'=(1-\cos\theta)\,d\varphi, \tag{12}$$
and the sectors fill the spherical triangle. Therefore $\arg B=\Omega/2$ up to multiples of $2\pi$.

The multiple can be fixed. Along the arc, a point $\mathbf n(s)$ at angle $s$ from $\mathbf n_2$ satisfies
$$\mathbf n_1\cdot[\mathbf n_2\times\mathbf n(s)]=\frac{\sin s}{\sin s_3}\,\mathbf n_1\cdot(\mathbf n_2\times\mathbf n_3), \tag{13}$$
with $s_3<\pi$ the length of the arc. If the spins are not coplanar, this does not vanish for $0<s\le s_3$, so the azimuth turned through never reaches $\pm\pi$, and its sign is that of the triple product. Since $1-\cos\theta<2$, it follows that $|\Omega|<2\pi$ and $|\Omega/2|<\pi$. Equation (5) thus holds for the principal value of the argument. Coplanar spins are the limiting case: $\Omega$ is zero, or $\pm2\pi$ if the three arcs make up a full great circle, and the phase is then 0 or $\pi$.

The factor one half comes from the electron's spin: its amplitudes contain half-angles, and a step in azimuth is weighted by $\sin^2(\theta/2)$.

## A formula in the spin directions

The area need not be integrated each time. With the projectors $P_i=|i\rangle\langle i|=\frac12(1+\mathbf n_i\cdot\boldsymbol\sigma)$,
$$B=\operatorname{Tr}P_1P_2P_3=\tfrac18\operatorname{Tr}(1+\mathbf n_1\cdot\boldsymbol\sigma)(1+\mathbf n_2\cdot\boldsymbol\sigma)(1+\mathbf n_3\cdot\boldsymbol\sigma). \tag{14}$$
The identity $(\mathbf a\cdot\boldsymbol\sigma)(\mathbf b\cdot\boldsymbol\sigma)=\mathbf a\cdot\mathbf b+i(\mathbf a\times\mathbf b)\cdot\boldsymbol\sigma$ gives every trace. The unit term contributes 2, terms with one Pauli factor contribute zero, each pair contributes $2\mathbf n_i\cdot\mathbf n_j$, and the triple term contributes $2i\,\mathbf n_1\cdot(\mathbf n_2\times\mathbf n_3)$. Writing $V=\mathbf n_1\cdot(\mathbf n_2\times\mathbf n_3)$ and $S=\mathbf n_1\cdot\mathbf n_2+\mathbf n_2\cdot\mathbf n_3+\mathbf n_3\cdot\mathbf n_1$,
$$B=\tfrac14(1+S+iV),\qquad \tan\frac\Omega2=\frac{V}{1+S}. \tag{15}$$
The signs of both parts of $B$ select the quadrant: if $1+S<0$, then $|\Omega|>\pi$.

For small tilts, $S\to3$ and $\Omega/2\simeq V/4$. Coplanar spins have $V=0$, but this does not imply zero phase. Three spins at $120^\circ$ in a plane have $S=-3/2$ and $B=-1/8$, so the phase is $\pi$: the triangle has opened into a hemisphere.

For an electron locked antiparallel to the moments, replace each $\mathbf n_i$ by $-\mathbf n_i$. Then $S$ is unchanged and $V$ changes sign, so the phase reverses.

Equations (5) and (15) were tested on 40 random triads, excluding those with $|V|<0.2$ or any $1+\mathbf n_i\cdot\mathbf n_j<0.1$. The area was integrated from its definition, and the phase was extracted from the low states of the full six-state Hamiltonian at $J=10^5t$, for both alignments. The largest phase difference was $1.1\times10^{-5}$ rad. The largest $|\Omega|$ was 4.33 sr, which exceeds $\pi$, so the choice of quadrant was tested too.

## The equivalent flux

In a real magnetic field an electron of charge $-e$ gains the phase $-e\Phi/\hbar$ around a loop enclosing flux $\Phi$. Equating this to $-\Omega/2$ gives
$$\Phi=\frac{\hbar\Omega}{2e}=\frac{\Omega}{4\pi}\frac he . \tag{16}$$
The positive normal follows from the right-hand rule for $1\to2\to3$ in real space, whereas $\Omega$ is measured in the space of spin directions. The flux describes orbital interference. It is not a magnetic field that a magnetometer would register. It does drive a circulating current, which gives the electron a small real orbital moment, of order $0.01\,\mu_B$ for the lowest level of the example below.

## Levels for a symmetric cone

Let the spins have polar angle $\theta<90^\circ$ and azimuths $\varphi_j=0,120^\circ,240^\circ$. With (8), the three overlaps around the loop are equal:
$$\langle j|j+1\rangle=\cos^2\tfrac\theta2+e^{2\pi i/3}\sin^2\tfrac\theta2=\frac{t'}{t}e^{i\Omega/6}. \tag{17}$$
The last form defines $t'=t|\langle1|2\rangle|$. The argument is $\Omega/6$ because three equal phases make $\Omega/2$, and for $\theta<90^\circ$ both it and $\Omega/6$ lie between 0 and $60^\circ$. Amplitudes $e^{im\varphi_j}$ diagonalize the hopping, and the two neighbours contribute complex conjugate terms:
$$E_m=-J-2t'\cos\left(\frac\Omega6+\frac{2\pi m}3\right),\qquad m=0,\pm1. \tag{18}$$
Using $\cos(x+\frac{2\pi}3)-\cos(x-\frac{2\pi}3)=-2\sin x\sin\frac{2\pi}3$,
$$E_{+1}-E_{-1}=2\sqrt3\,t'\sin\frac\Omega6=3t\sin^2\frac\theta2, \tag{19}$$
where the last step takes the imaginary part of (17). The splitting vanishes for parallel spins, as it must.

This case can also be solved at finite $J$. Try spin-up amplitudes $u\,e^{im\varphi_j}$ and spin-down amplitudes $v\,e^{i(m+1)\varphi_j}$. The extra azimuthal phase matches that in $\mathbf n_j\cdot\boldsymbol\sigma$, so each $m$ leaves a $2\times2$ problem,
$$H_m=\begin{pmatrix}K_m-J\cos\theta&-J\sin\theta\\-J\sin\theta&K_{m+1}+J\cos\theta\end{pmatrix},\quad K_m=-2t\cos\frac{2\pi m}3 . \tag{20}$$
Here $K_0=-2t$ and $K_1=K_2=K_{-1}=t$. For $m=1$ both kinetic energies equal $t$, and the lower level is $t-J$ at every $J$. For $m=0$ and $m=-1$ the mean kinetic energy is $-t/2$ and half the difference is $\mp3t/2$, giving
$$E_{0,-1}=-\frac t2-\sqrt{J^2\pm3tJ\cos\theta+\frac94t^2}, \tag{21}$$
with the upper sign for $m=0$. For large $J$ the root tends to $J\pm\frac32t\cos\theta$. The upper splitting then becomes $\frac32t(1-\cos\theta)=3t\sin^2(\theta/2)$, in agreement with (19).

## The first correction to locking

At finite $J$, the electron can hop from $j$ through the antiparallel state of the third site $k$ and on to $i$. That state lies $2J$ higher. With $Q_k=1-|k\rangle\langle k|$, second-order perturbation theory gives
$$h_{ij}=-t\langle i|j\rangle-\frac{t^2}{2J}\langle i|Q_k|j\rangle . \tag{22}$$
For $i,j,k$ in cyclic order, $\langle i|k\rangle\langle k|j\rangle\langle j|i\rangle=B^*$. Expanding $Q_k$ and dividing by $\langle i|j\rangle$,
$$h_{ij}=-t\langle i|j\rangle\left[1+\frac t{2J}\left(1-\frac{B^*}{|\langle i|j\rangle|^2}\right)\right]. \tag{23}$$
To first order, the bracket has phase $(t/2J)\operatorname{Im}B/|\langle i|j\rangle|^2$. Insert $\operatorname{Im}B=V/4$ and $|\langle i|j\rangle|^2=\operatorname{Tr}P_iP_j=\frac12(1+\mathbf n_i\cdot\mathbf n_j)$, then add the three bonds:
$$\frac\Omega2\;\longrightarrow\;\frac\Omega2+\frac{tV}{4J}\sum_{\langle ij\rangle}\frac1{1+\mathbf n_i\cdot\mathbf n_j}. \tag{24}$$
The correction has the sign of $\Omega$. Half the solid angle is thus the leading term for $t/J\to0$ at fixed spin directions. Near an antiparallel pair the direct hop is weak, and the condition on $J$ becomes more severe.

## A triangle in a kagome magnet

Take rough values in the regime of a kagome iron–tin ferromagnet such as Fe$_3$Sn$_2$: side 0.27 nm, $t=0.2$ eV and exchange splitting $2J=2$ eV. Choose the symmetric cone with $\theta=45^\circ$. Then $\mathbf n_i\cdot\mathbf n_j=0.25$, $V=0.9186$, and
$$\tan\frac\Omega2=\frac{0.9186}{1+0.75}=0.525,\qquad \frac\Omega2=0.483\ \text{rad},\qquad \Omega=0.967\ \text{sr}.$$
The forward hopping phase is $-0.483$ rad, or $-27.7^\circ$. By (16) the flux is $0.967/(4\pi)=0.077$ of $h/e$. Over the triangle's area of 0.0316 nm$^2$, this equals the flux of a field of about $1.0\times10^4$ T. A true field of 10 T gives a phase of only $4.8\times10^{-4}$ rad.

The reduced hopping is $t'=0.2\sqrt{0.625}=0.158$ eV. Measured from $-J$, the ideal levels are $-0.312$, $0.112$ and $0.200$ eV. The upper pair, degenerate in the shortcut, is split by 0.088 eV.

**Finite exchange.** The six-state levels are $-0.331$, $0.084$ and $0.200$ eV. The highest has not moved because, as (20) shows, its two spin components have the same kinetic energy. The splitting grows to 0.116 eV. Equation (24) predicts an added phase of
$$\frac{0.2\times0.9186}{4\times1}\times\frac3{1.25}=0.110\ \text{rad}.$$
The six-state value is 0.145 rad, or 30% of the ideal phase; the difference is due to higher orders in $t/J$. This value refers to the low states projected onto the locked states and symmetrically orthonormalized. By (24), a first-order shift below 5% at this tilt would need $J$ above about $23t$.

**Spin–orbit coupling.** Let each forward hop be $-(t+i\lambda\sigma_z)$, with $z$ along the cone axis. For $1\to2$ the added phase is, to first order in $\lambda/t$,
$$\frac\lambda t\operatorname{Re}\frac{\langle2|\sigma_z|1\rangle}{\langle2|1\rangle}
=\frac\lambda t\frac{\operatorname{Re}\operatorname{Tr}P_2\sigma_zP_1}{\operatorname{Tr}P_1P_2}
=\frac\lambda t\frac{n_{1z}+n_{2z}}{1+\mathbf n_1\cdot\mathbf n_2}. \tag{25}$$
The trace in the numerator has real part $\frac12(n_{1z}+n_{2z})$, and its term with three Pauli matrices is imaginary. A rough $\lambda=10$ meV gives 0.170 rad for the three bonds. With $J$ large, the full forward phase is $-0.311$ rad for $+\lambda$ and $-0.650$ rad for $-\lambda$. This contribution survives when all spins point along the cone axis, where it is $3\lambda/t$, while the small-tilt form of (15) is $\Omega/2\simeq(3\sqrt3/8)\theta^2$. In this estimate the two are equal near $\theta=0.48$ rad. At smaller tilts the spin–orbit phase dominates for these parameters.

**Temperature.** Suppose the spins fluctuate independently and symmetrically about the chosen directions, with mean length $m$. Each averaged projector is $\frac12(1+m\,\mathbf n_i\cdot\boldsymbol\sigma)$, so (14) becomes
$$\langle B\rangle=\tfrac14\left(1+m^2S+im^3V\right). \tag{26}$$
A classical mean-field estimate at 300 K, with a rough Curie temperature of 650 K, gives $m=0.81$. The phase of the averaged forward amplitude is then $-0.316$ rad, about 35% smaller in size than the ideal value. This average weights each spin configuration by the size of its loop amplitude, so it differs from the mean of the individual phases, which for the same classical spins is about $-0.45$ rad, only 6% smaller in size than the ideal value, with a spread of about 0.5 rad. The estimate is also sensitive to $m$: mean-field theory for a quantum spin 1, closer to an iron moment of about $2\mu_B$, gives $m=0.95$ and a reduction of about 9%. Correlations between neighbouring spins would alter this estimate. Thermal excitation across the exchange gap is negligible for this single electron, since $kT/(2J)=0.013$.

In the real material, several $d$ orbitals take part and the triangles belong to a lattice. The chosen $45^\circ$ tilt is not a measured structure and is large for a ferromagnet whose moments are nearly parallel. At this tilt, imperfect locking and spin–orbit coupling, each taken separately with the other inputs fixed, move the phase by about a third. Thermal disorder reduces it by between roughly 6% and 35%, depending on the spin model and on which average is meant. The value 0.48 rad therefore sets a scale for such a triangle. A Hall conductivity requires the occupied states of all bands, including partly filled ones, and the fluxes through all loops of the lattice, which three sites cannot supply. The numerical output lists the main values used here.

## Values computed for the example and the checks

```
random triads: largest |Omega| = 4.331 sr
random triads: worst hopping-phase error = 1.1e-05 rad
random triads: worst trace-formula error = 2.1e-14 rad
side of triangle = 0.27 nm
hopping t = 0.200 eV
exchange J = 1.000 eV, splitting 2J = 2.000 eV
tilt of spins = 45.0 deg
n_i.n_j = 0.2500
n1.(n2 x n3) = 0.9186
loop product B = 0.4375 + i*(0.2296)
solid angle Omega = 0.9667 sr
ideal phase 1->2->3->1 = -0.4834 rad = -27.69 deg
equivalent flux = 0.07693 h/e
area of triangle = 0.03157 nm^2
equivalent field = 1.0079e+04 T
reduced hopping t' = 0.1581 eV
ideal level m = +0, measured from -J: -0.3121 eV
ideal level m = +1, measured from -J: 0.2000 eV
ideal level m = -1, measured from -J: 0.1121 eV
ideal splitting of m = +1 and -1: 0.0879 eV
six-state levels from -J: -0.3306, 0.0841, 0.2000 eV
six-state splitting of upper pair: 0.1159 eV
finite J: phase from six states = -0.6280 rad
finite J: shift from six states = -0.1446 rad
finite J: first-order shift = -0.1102 rad
spin-orbit hopping lambda = 10.0 meV
spin-orbit: first-order shift = 0.1697 rad
spin-orbit: phase for +lambda = -0.3109 rad
spin-orbit: phase for -lambda = -0.6500 rad
temperature = 300 K, Curie temperature = 650 K
thermal: mean spin length m = 0.8102
thermal: phase of averaged loop = -0.3163 rad
thermal: same phase by sampling = -0.317 rad
thermal energy kT = 0.0259 eV, kT/(2J) = 0.0129
true field 10 T: size of phase = 4.80e-04 rad
```
